# Effective permittivity of a porous dielectric: the differential scheme and its neighbours: a numerical check

```python
"""
Result under test: spherical air pores (ki = 1), volume fraction p = 0.5, in a
matrix km = 4. The differential effective-medium (DEM) scheme gives
    (k - ki)/(km - ki) * (km/k)**(1/3) = 1 - p,   k = 2.24,
between symmetric Bruggeman (2.17) and Maxwell Garnett (2.29).
Symbols: k effective relative permittivity, km matrix, ki inclusion, p porosity.
Independent road: radial finite elements for the potential f(r) cos(theta)
in a sphere of unit radius with a concentric core.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, simpson
from scipy.linalg import solveh_banded
from scipy.optimize import brentq


def radial_solution(k_core, k_host, fraction, n=400):
    """Minimise the field energy with f(1) = 1.
    Returns (equivalent permittivity, core field / mean field)."""
    a = fraction ** (1 / 3)
    r = a ** (1 - np.arange(n + 1) / n)
    h = np.diff(r)
    s = np.diff(r ** 3) / (3 * h ** 2)
    diag = np.zeros(n + 1)
    diag[:-1] += k_host * (s + 2 * h / 3)
    diag[1:] += k_host * (s + 2 * h / 3)
    diag[0] += k_core * a          # uniform field in the core
    off = k_host * (-s + h / 3)
    banded = np.zeros((2, n))
    banded[0, 1:] = off[:-1]
    banded[1] = diag[:-1]
    rhs = np.zeros(n)
    rhs[-1] = -off[-1]
    f = solveh_banded(banded, rhs)
    return diag[-1] + off[-1] * f[-1], f[0] / a


def dem(p, km=4.0, ki=1.0):
    def law(k):
        return (k - ki) / (km - ki) * (km / k) ** (1 / 3) - (1 - p)
    return brentq(law, ki, km, xtol=1e-13)


def maxwell_garnett(p, km=4.0, ki=1.0):
    b = (ki - km) / (ki + 2 * km)
    return km * (1 + 2 * p * b) / (1 - p * b)


def bruggeman(p, km=4.0, ki=1.0):
    q = (3 * p - 1) * ki + (2 - 3 * p) * km
    return (q + np.sqrt(q * q + 8 * ki * km)) / 4


def generations(count, p, km=4.0, ki=1.0):
    """Add pores in equal finite generations, each solved numerically."""
    delta = 1 - (1 - p) ** (1 / count)
    k = km
    for _ in range(count):
        k = radial_solution(ki, k, delta)[0]
    return k


km, ki, p = 4.0, 1.0, 0.5
k_dem, k_mg, k_br = dem(p), maxwell_garnett(p), bruggeman(p)

# Closed form of the cubic in k**(1/3)
c = (1 - p) * (km - 1) / km ** (1 / 3)
root = np.sqrt(14) / 8
y = np.cbrt(0.5 + root) + np.cbrt(0.5 - root)
assert abs(y ** 3 - k_dem) < 1e-10
assert abs((c / 3) ** 3 - 1 / 32) < 1e-14

# Separated integral by quadrature
integral = quad(lambda x: (1 + 2 * x) / (3 * x * (x - 1)), k_dem, km)[0]
assert abs(integral - np.log(1 / (1 - p))) < 1e-9

# Dilute slope and field inside a sphere, against the numerical potential
small = 1e-6
for host in (4.0, 2.2):
    field = radial_solution(ki, host, small)[1]
    assert abs(field - 3 * host / (ki + 2 * host)) < 2e-4
    d = 1e-3
    slope_num = (radial_solution(ki, host, d)[0] - host) / d
    slope_formula = 3 * host * (ki - host) / (ki + 2 * host)
    # finite d leaves a relative error of order d
    assert abs(slope_num / slope_formula - 1) < 3e-3

# Maxwell Garnett and the mean pore field, against the coated sphere
k_coated, field_coated = radial_solution(ki, km, p)
assert abs(k_coated - k_mg) < 1e-4
assert abs(field_coated - (km - k_mg) / (p * (km - 1))) < 1e-4

# DEM as the limit of many generations, also for a filled pore
series = {n: generations(n, p) for n in (1, 2, 4, 8, 32, 64)}
k_limit = 2 * series[64] - series[32]
assert abs(k_limit - k_dem) < 1e-4
assert all(np.diff(list(series.values())) < 0)
filled = 2 * generations(64, 0.3, km, 2.0) - generations(32, 0.3, km, 2.0)
assert abs(filled - dem(0.3, km, 2.0)) < 1e-4


# Symmetric Bruggeman from self-consistent averages of D and E
def bruggeman_mismatch(k):
    e_air = radial_solution(ki, k, small)[1]
    e_solid = radial_solution(km, k, small)[1]
    mean_d = p * ki * e_air + (1 - p) * km * e_solid
    return mean_d / (p * e_air + (1 - p) * e_solid) - k


k_br_num = brentq(bruggeman_mismatch, 1.1, 3.9)
assert abs(k_br_num - k_br) < 3e-4

# Ordering over porosity, and the rounded values
for q in np.linspace(0.02, 0.98, 49):
    assert bruggeman(q) < dem(q) < maxwell_garnett(q)
assert [round(v, 2) for v in (k_br, k_dem, k_mg)] == [2.17, 2.24, 2.29]

# Sensitivity to porosity
slope = -3 * k_dem * (k_dem - 1) / ((1 - p) * (1 + 2 * k_dem))
assert abs((dem(p + 1e-4) - dem(p - 1e-4)) / 2e-4 - slope) < 1e-5


# Randomly oriented spheroidal pores; aspect = axis / equatorial diameter
def axial_depolarization(aspect):
    # substitution s = x/(1-x) maps the half line to a unit interval
    def integrand(x):
        s = x / (1 - x)
        return 1 / ((s + aspect ** 2) ** 1.5 * (s + 1) * (1 - x) ** 2)
    return aspect / 2 * quad(integrand, 0, 1)[0]


def dem_spheroid(aspect):
    lz = axial_depolarization(aspect)
    factors = np.array([lz, (1 - lz) / 2, (1 - lz) / 2])

    def rhs(q, k):
        total = np.sum(1 / (k[0] + factors * (ki - k[0])))
        return [k[0] * (ki - k[0]) * total / (3 * (1 - q))]
    return solve_ivp(rhs, (0, p), [km], rtol=1e-9, atol=1e-10).y[0, -1]


ecc = np.sqrt(0.75)
lz_closed = (1 - 0.5 / ecc * np.arcsin(ecc)) / ecc ** 2
assert abs(axial_depolarization(0.5) - lz_closed) < 1e-7
assert abs(dem_spheroid(1.0) - k_dem) < 1e-6
k_oblate, k_prolate = dem_spheroid(0.5), dem_spheroid(2.0)

# Water in the pores: one droplet suspended at the centre of each pore, or a
# continuous wall film
k_water, water_film = 80.0, 0.01
water_pore = water_film / p
ki_cluster = radial_solution(k_water, 1.0, water_pore)[0]
ki_wall = radial_solution(1.0, k_water, 1 - water_pore)[0]
k_cluster, k_wall = dem(p, km, ki_cluster), dem(p, km, ki_wall)

# Rough device values
spacing_nm, pore_nm, field_mv_cm = 20.0, 2.0, 0.5
breakdown_mv_cm, barrier_ev, mass_ratio = 5.0, 3.0, 0.5
size_ratio = 5.0
radius = pore_nm / 2
wall_thickness = radius * (1 - (1 - water_pore) ** (1 / 3))


# Rough wall estimate: all pores have the largest size, with centres spread
# evenly but no nearer to a wall than one radius; local k from the DEM law
def local_porosity(z):
    t = np.minimum(z / pore_nm, 1.0)
    return p * (3 * t ** 2 - 2 * t ** 3)


z_test = 0.7
area = quad(lambda x: np.pi * (radius ** 2 - (z_test - x) ** 2),
            radius, z_test + radius)[0]
profile_direct = p * area / (4 * np.pi * radius ** 3 / 3)
assert abs(profile_direct - local_porosity(z_test)) < 1e-10
z = np.linspace(0, spacing_nm / 2, 401)
inverse_k = np.array([1 / dem(q) for q in local_porosity(z)])
k_walls = (spacing_nm / 2) / simpson(inverse_k, x=z)
mean_porosity = simpson(local_porosity(z), x=z) / (spacing_nm / 2)

# Fields, capacitance and tunnelling
pore_field = (km - k_dem) / (p * (km - 1))
solid_field = (k_dem - 1) / ((1 - p) * (km - 1))
assert abs(p * pore_field + (1 - p) * solid_field - 1) < 1e-12
peak_one = 3 * k_dem / (1 + 2 * k_dem)
peak_two = peak_one * 3 * km / (1 + 2 * km)
cap = const.epsilon_0 * k_dem / (spacing_nm * 1e-9) * 1e3  # fF/um^2
volt = field_mv_cm * 1e8 * spacing_nm * 1e-9
mass = mass_ratio * const.m_e


def decay(x):
    energy = (barrier_ev - volt * x / spacing_nm) * const.e
    return 2 * np.sqrt(2 * mass * energy) / const.hbar * 1e-9


wkb = quad(decay, 0, spacing_nm)[0]

print(f"matrix k {km:.1f}, pore k {ki:.1f}, porosity {p:.2f}")
print(f"cubic coefficient c = {c:.5f}; cube root of k = {y:.5f}")
print(f"separated integral = {integral:.6f}")
print(f"k symmetric Bruggeman = {k_br:.4f}")
print(f"k differential (DEM)  = {k_dem:.4f}")
print(f"k Maxwell Garnett     = {k_mg:.4f}")
print(f"numerical Bruggeman = {k_br_num:.4f}")
print(f"numerical DEM limit = {k_limit:.4f}")
print(f"numerical coated sphere = {k_coated:.4f}")
for n, value in series.items():
    print(f"k after {n} pore generations = {value:.4f}")
print(f"dk/dp at this porosity = {slope:.3f}")
print(f"k change for porosity +0.02 = {dem(p + 0.02) - k_dem:.3f}")
print(f"k change for porosity -0.02 = {dem(p - 0.02) - k_dem:.3f}")
print(f"k, oblate pores 1:2 = {k_oblate:.3f}")
print(f"k, prolate pores 2:1 = {k_prolate:.3f}")
print(f"water k {k_water:.0f}, film volume fraction {water_film:.2f}")
print(f"pore k: central droplet {ki_cluster:.3f}, wall film {ki_wall:.3f}")
print(f"film k with central water droplets = {k_cluster:.3f}")
print(f"film k with water wall film = {k_wall:.3f}")
print(f"formal wall film thickness = {wall_thickness:.4f} nm")
print(f"line spacing {spacing_nm:.0f} nm, largest pore {pore_nm:.1f} nm")
print(f"next pore size at ratio {size_ratio:.0f} = "
      f"{pore_nm / size_ratio:.2f} nm")
print(f"mean porosity with wall depletion = {mean_porosity:.3f}")
print(f"k with wall depletion = {k_walls:.3f}")
print(f"capacitance per area = {cap:.3f} fF/um^2")
print(f"applied field = {field_mv_cm:.2f} MV/cm, voltage = {volt:.2f} V")
print(f"mean field ratio: pores {pore_field:.3f}, solid {solid_field:.3f}")
print(f"mean pore field = {pore_field * field_mv_cm:.3f} MV/cm")
print(f"local field estimate, one pore level = {peak_one * field_mv_cm:.3f} MV/cm")
print(f"local field estimate, two pore levels = {peak_two * field_mv_cm:.3f} MV/cm")
print(f"rough breakdown field = {breakdown_mv_cm:.1f} MV/cm")
print(f"barrier {barrier_ev:.1f} eV, mass {mass_ratio:.1f} m_e")
print(f"tunnelling exponent (WKB) = {wkb:.0f}")
print("success")
```

Running it gives:

```
matrix k 4.0, pore k 1.0, porosity 0.50
cubic coefficient c = 0.94494; cube root of k = 1.30756
separated integral = 0.693147
k symmetric Bruggeman = 2.1712
k differential (DEM)  = 2.2356
k Maxwell Garnett     = 2.2857
numerical Bruggeman = 2.1712
numerical DEM limit = 2.2356
numerical coated sphere = 2.2857
k after 1 pore generations = 2.2857
k after 2 pore generations = 2.2625
k after 4 pore generations = 2.2495
k after 8 pore generations = 2.2427
k after 32 pore generations = 2.2374
k after 64 pore generations = 2.2365
dk/dp at this porosity = -3.029
k change for porosity +0.02 = -0.060
k change for porosity -0.02 = 0.061
k, oblate pores 1:2 = 2.220
k, prolate pores 2:1 = 2.227
water k 80, film volume fraction 0.01
pore k: central droplet 1.059, wall film 2.067
film k with central water droplets = 2.278
film k with water wall film = 2.939
formal wall film thickness = 0.0067 nm
line spacing 20 nm, largest pore 2.0 nm
next pore size at ratio 5 = 0.40 nm
mean porosity with wall depletion = 0.450
k with wall depletion = 2.351
capacitance per area = 0.990 fF/um^2
applied field = 0.50 MV/cm, voltage = 1.00 V
mean field ratio: pores 1.176, solid 0.824
mean pore field = 0.588 MV/cm
local field estimate, one pore level = 0.613 MV/cm
local field estimate, two pore levels = 0.817 MV/cm
rough breakdown field = 5.0 MV/cm
barrier 3.0 eV, mass 0.5 m_e
tunnelling exponent (WKB) = 229
success
```
